# Crowell–Sze scaling: the equal-density assumption

The Crowell–Sze scaling describes how impact ionisation weakens as a crystal warms. It counts phonon emission with weight $N+1$ and phonon absorption with weight $N$, which takes the density of final states to be the same for both. This page drops that assumption for a parabolic band and evaluates the change for a model GaN vertical diode between 300 K and 500 K.

## Conventions and the uncorrected result

- $E$ is the kinetic energy of a carrier above its band edge, $q$ the magnitude of its charge and $F$ the magnitude of the field.
- The phonons have one energy $\hbar\omega$ and are in equilibrium at the lattice temperature $T$, so $N=1/(e^{\hbar\omega/kT}-1)$.
- $E_i$ is the ionisation threshold and $\lambda_0$ the mean free path for $T\to0$ at $E\gg\hbar\omega$. Both are held independent of temperature.

The total collision rate is proportional to the sum of the two weights,

$$C(T)\equiv (N+1)+N=\coth\frac{\hbar\omega}{2kT}.$$

The mean free path is therefore

$$\lambda=\frac{\lambda_0}{C}=\lambda_0\tanh\frac{\hbar\omega}{2kT}.$$

Emission removes $\hbar\omega$ and absorption returns it, so the mean loss per collision is

$$\langle\Delta\rangle=\hbar\omega\,\frac{(N+1)-N}{(N+1)+N}=\hbar\omega\tanh\frac{\hbar\omega}{2kT}.$$

**Shockley exponent.** A carrier that starts at rest and reaches $E_i$ without a collision does so with probability $e^{-S}$, where

$$S_0=\frac{E_i}{qF\lambda}=\frac{E_i}{qF\lambda_0}\,C(T).$$

**Wolff exponent.** Here the distribution $f(E)$ is nearly isotropic. Spatial diffusion with coefficient $v\lambda/3$, where $v$ is the speed, becomes diffusion in energy with coefficient $(qF)^2v\lambda/3$. Collisions lower the energy at the rate $\langle\Delta\rangle v/\lambda$. With the spread of the individual losses left out, zero net flux in energy requires

$$\frac{(qF\lambda)^2}{3}\frac{df}{dE}+\langle\Delta\rangle f=0 .$$

The exponent at threshold is then

$$\frac{3\langle\Delta\rangle E_i}{(qF\lambda)^2}=\frac{3\hbar\omega E_i}{(qF\lambda_0)^2}\,C(T).$$

Both exponents grow as $C(T)$. The correction below is worked out for the Shockley exponent.

## Where the assumption enters

By Fermi's golden rule, each process carries a weight from the phonon occupation and a factor from the density of final states $g$. With an energy-independent matrix element the collision rate is

$$\frac1\tau\propto (N+1)\,g(E-\hbar\omega)+N\,g(E+\hbar\omega).$$

The sum $2N+1$ follows if both densities are replaced by $g(E)$. That replacement is the assumption examined here.

In an isotropic parabolic band $g\propto\sqrt E$ and $v\propto\sqrt E$. Dividing the rate by the speed gives the inverse mean free path:

$$\frac1{\lambda(E)}=\frac1{\lambda_0}\left[(N+1)\sqrt{1-\frac{\hbar\omega}{E}}+N\sqrt{1+\frac{\hbar\omega}{E}}\,\right].$$

The first term is absent for $E<\hbar\omega$, because emission would then need a final state below the band edge.

For $E\gg\hbar\omega$, expansion to first order gives

$$\frac1{\lambda(E)}\simeq\frac1{\lambda_0}\left[C(T)-\frac{\hbar\omega}{2E}\right].$$

Emission leads to a lower density of states and loses weight in proportion to $N+1$. Absorption leads to a higher density and gains weight in proportion to $N$. The difference of the two weights is 1 at every temperature, so the correction term does not contain $T$.

## The correction to the exponent

Along the climb, $dE=qFv\,dt$. The survival probability obeys $dP/P=-dt/\tau$, so

$$S=\int_0^{E_i}\frac{dE}{qF\lambda(E)}.$$

The first-order form of $1/\lambda$ cannot be used down to $E=0$, where its integral diverges logarithmically. The square roots themselves can be integrated. With $a=\hbar\omega$ and $E_i>a$,

$$J_-=\int_a^{E_i}\sqrt{1-\frac aE}\,dE=\sqrt{E_i(E_i-a)}-a\,\mathrm{arcosh}\sqrt{\frac{E_i}{a}},$$

$$J_+=\int_0^{E_i}\sqrt{1+\frac aE}\,dE=\sqrt{E_i(E_i+a)}+a\,\mathrm{arsinh}\sqrt{\frac{E_i}{a}}.$$

For $E_i\gg a$ these become

$$J_\mp\simeq E_i\mp\frac a2\left(1+\ln\frac{4E_i}{a}\right)+\frac{a^2}{8E_i}.$$

The exponent is $S=[(N+1)J_-+NJ_+]/(qF\lambda_0)$. The middle terms again combine with the factor $(N+1)-N=1$. Keeping them and leaving out the last term gives the corrected exponent:

$$\boxed{S_1=\frac{E_i}{qF\lambda_0}\,\bigl[C(T)-\eta\bigr],\qquad \eta=\frac{\hbar\omega}{2E_i}\left(1+\ln\frac{4E_i}{\hbar\omega}\right)}$$

The logarithm comes from the deficit $\hbar\omega/2E$ accumulated over the part of the climb where $E\gg\hbar\omega$. It makes $\eta$ larger than the ratio $\hbar\omega/2E_i$ found at the threshold alone.

The next term adds $C(T)(\hbar\omega)^2/(8E_i^2)$ to the bracket. Its size relative to $C(T)$ is $(\hbar\omega)^2/(8E_i^2)$.

## What happens to the temperature scaling

**At fixed field and fixed $\lambda_0$.** Write the ionisation coefficient in Shockley's form, $\alpha=(qF/E_i)\,e^{-S}$. The correction multiplies $\alpha$ by the same factor at every temperature:

$$\frac{\alpha_1}{\alpha_0}=\exp\left(\frac{E_i\eta}{qF\lambda_0}\right).$$

The ratio of $\alpha$ at two temperatures is therefore unchanged to this order.

**With $\lambda_0$ refitted.** Suppose instead that $\lambda_0$ is chosen so that the exponent has a prescribed value at a reference temperature $T_1$. The corrected model then needs the shorter length $\lambda_0'=\lambda_0[C(T_1)-\eta]/C(T_1)$. At the same field its exponent grows by

$$\frac{S_1(T)}{S_1(T_1)}=\frac{C(T)-\eta}{C(T_1)-\eta}.$$

For $T>T_1$ and $0<\eta<C(T_1)$ this exceeds $C(T)/C(T_1)$. Subtracting the same positive number from both terms of a ratio above 1 raises the ratio, so the refitted model has the stronger temperature dependence.

## Size in the GaN setting

The compiled band gap of wurtzite GaN is 3.44 eV at 300 K (Dahvyd Wing 2021). The model assumes a threshold equal to this gap and keeps it fixed up to 500 K. It also assumes a phonon energy of 90 meV and a zero-temperature mean free path of 2 nm. The parabolic band is taken to extend to the threshold. The numbers below belong to this model diode.

These inputs give $\eta=$ 0.0789. At a field of 0.3 V/nm the exponents are:

| $T$ (K) | $C(T)$ | $S_0$, equal densities | $S_1$, corrected | Reduction $\eta/C$ (%) |
|---:|---:|---:|---:|---:|
| 300 | 1.06 | 6.10 | 5.65 | 7.42 |
| 400 | 1.16 | 6.64 | 6.19 | 6.81 |
| 500 | 1.28 | 7.35 | 6.90 | 6.15 |

The absolute reduction is 0.452 at each temperature, which raises $\alpha$ by a factor of 1.57. The relative reduction shrinks on heating because $C(T)$ grows. It contains neither $F$ nor $\lambda_0$, so the assumed mean free path does not affect it.

Numerical integration of the square-root expression at 300 K differs from $S_1$ by a fraction 9.3 × 10⁻⁵. The first correction therefore accounts for nearly all of the difference from $S_0$.

Between 300 K and 500 K:

- **Fixed $\lambda_0$:** $\alpha$ falls to 0.285 of its initial value, with or without the first correction.
- **Refitted $\lambda_0$:** the exponent grows by 22.3 %, compared with 20.6 % for equal densities. If both models start from $S=$ 6.10 at 300 K, $\alpha$ falls to 0.257 of its initial value in the corrected model and to 0.285 in the uncorrected one.

The threshold enters $\eta$ through $\hbar\omega/E_i$. Since $d\eta/d(\hbar\omega/E_i)=\tfrac12\ln(4E_i/\hbar\omega)$ is positive here, a higher threshold gives a smaller $\eta$ and a smaller relative reduction $\eta/C$ of the exponent. An assumed threshold of 3/2 times the gap lowers $\eta$ to 0.0561.

## From the exponent to the breakdown voltage

Take a drift layer of assumed thickness $W=$ 5000 nm with a uniform field. Let electrons and holes have the same local ionisation coefficient. Avalanche breakdown then occurs at $\alpha W=1$, or

$$\frac{qFW}{E_i}\exp\left(-\frac{E_i[C(T)-\eta]}{qF\lambda_0}\right)=1.$$

With $y=E_i[C(T)-\eta]/(qF\lambda_0)$ this becomes $y\,e^y=(W/\lambda_0)[C(T)-\eta]$. Its positive solution is the principal Lambert function $\mathcal W$. The breakdown voltage $V_B=FW$ is

$$V_B=\frac{WE_i}{q\lambda_0}\,\frac{C(T)-\eta}{\mathcal W\!\left(\dfrac{W}{\lambda_0}[C(T)-\eta]\right)}.$$

Setting $\eta=0$ gives the equal-density result. In both versions $\alpha$ increases with field and decreases with temperature, so a warmer diode needs a higher field to satisfy $\alpha W=1$.

| $T$ (K) | $V_B$, equal densities (V) | $V_B$, corrected (V) |
|---:|---:|---:|
| 300 | 1500 | 1410 |
| 500 | 1770 | 1670 |
| Rise (%) | 17.5 | 18.8 |

At 300 K the correction lowers the calculated breakdown voltage by 6.40 %. Both columns use the same $\lambda_0$. The corrected voltage is lower at both temperatures, while its fractional rise is larger.

For this model, unequal final-state densities thus change the level of $\alpha$ at fixed field without changing its temperature ratio to first order. The temperature dependence of the breakdown voltage does change.